# Langreth Rules and the Real-Time Components of GW: a numerical check

```python
# RESULT UNDER TEST (hbar = 1)
# Contour convolution c = a b:  c^x = a^R b^x + a^x b^A (x = greater, lesser),
#                               c^R = a^R b^R.
# GW: Sigma^x(1,2) = i G^x(1,2) W^x(1,2),
#     Sigma^R = i (G^R W^< + G^> W^R) + instantaneous exchange,
#     P^>(1,2) = -i G^>(1,2) G^<(2,1),
#     P^R(1,2) = -i [G^R(1,2) G^<(2,1) + G^<(1,2) G^A(2,1)],
#     W^x = W^R P^x W^A  (x = greater, lesser; part of W beyond the bare v).
# G: electron Green's function, W: screened interaction, P: polarization.
# Names ending in _g, _l, _r, _a: greater, lesser, retarded, advanced.
import numpy as np
from scipy.linalg import expm

NODES, WEIGHTS = np.polynomial.legendre.leggauss(18)


def integrate(f, a, b):
    half, mid = 0.5 * (b - a), 0.5 * (a + b)
    return sum(half * w * f(mid + half * x) for x, w in zip(NODES, WEIGHTS))


def dag(m):
    return m.conj().T


def maxdiff(x, y):
    return float(np.max(np.abs(np.asarray(x) - np.asarray(y))))


# ---- Convolution rules: direct contour integral of arbitrary kernels ----
rng = np.random.default_rng(1)


def random_matrices(n):
    return rng.normal(size=(n, 2, 2)) + 1j * rng.normal(size=(n, 2, 2))


def random_kernel():
    m = random_matrices(3)
    return lambda t, s: (m[0] * np.cos(1.3 * t + 0.4 * s)
                         + m[1] * np.sin(0.7 * t * s)
                         + m[2] * np.exp(-0.5 * t + 0.2 * s))


def random_singular():
    m = random_matrices(2)
    return lambda t: m[0] * np.cos(t) + m[1]


a_g, a_l, b_g, b_l = [random_kernel() for _ in range(4)]
a_d, b_d = random_singular(), random_singular()
T_TURN = 2.0


def contour_time(u):
    return u if u <= T_TURN else 2 * T_TURN - u


def on_contour(greater, lesser, u1, u2):
    k = greater if u1 > u2 else lesser
    return k(contour_time(u1), contour_time(u2))


def contour_convolution(u1, u2):
    def integrand(u):
        direction = 1 if u < T_TURN else -1
        return direction * (on_contour(a_g, a_l, u1, u)
                            @ on_contour(b_g, b_l, u, u2))
    cuts = sorted([0.0, u1, u2, T_TURN, 2 * T_TURN])
    total = sum(integrate(integrand, p, q) for p, q in zip(cuts, cuts[1:]))
    total = total + a_d(contour_time(u1)) @ on_contour(b_g, b_l, u1, u2)
    return total + on_contour(a_g, a_l, u1, u2) @ b_d(contour_time(u2))


def langreth(a_x, b_x, t, s):
    reg = integrate(lambda q: (a_g(t, q) - a_l(t, q)) @ b_x(q, s), 0, t)
    adv = integrate(lambda q: a_x(t, q) @ (b_g(q, s) - b_l(q, s)), 0, s)
    return reg - adv + a_d(t) @ b_x(t, s) + a_x(t, s) @ b_d(s)


err_conv = 0.0
for t, s in [(1.4, 0.6), (0.5, 1.7)]:
    c_l = contour_convolution(t, 2 * T_TURN - s)
    c_g = contour_convolution(2 * T_TURN - t, s)
    err_conv = max(err_conv, maxdiff(c_l, langreth(a_l, b_l, t, s)),
                   maxdiff(c_g, langreth(a_g, b_g, t, s)))
    if t > s:
        da = lambda x, y: a_g(x, y) - a_l(x, y)
        db = lambda x, y: b_g(x, y) - b_l(x, y)
        c_r = (integrate(lambda q: da(t, q) @ db(q, s), s, t)
               + a_d(t) @ db(t, s) + da(t, s) @ b_d(s))
        err_ret = maxdiff(c_g - c_l, c_r)
assert err_conv < 1e-9 and err_ret < 1e-9

# ---- Two spinless sites in a nonstationary Gaussian state ----
h = np.array([[0.3, -1 + 0.2j], [-1 - 0.2j, -0.4]])
k_state = np.array([[-0.8, 0.5j], [-0.5j, 0.6]])
gamma = np.linalg.inv(expm(k_state) + np.eye(2))
h_val, h_vec = np.linalg.eigh(h)


def u_one(t):
    return (h_vec * np.exp(-1j * h_val * t)) @ dag(h_vec)


def G_l(t, s):
    return 1j * u_one(t) @ gamma @ dag(u_one(s))


def G_g(t, s):
    return -1j * u_one(t) @ (np.eye(2) - gamma) @ dag(u_one(s))


def G_r(t, s):  # used only for t >= s
    return G_g(t, s) - G_l(t, s)


def G_a(t, s):  # used only for t <= s
    return dag(G_r(s, t))


lower = np.array([[0, 1], [0, 0]], complex)
c_ops = [np.kron(lower, np.eye(2)), np.kron(np.diag([1, -1]), lower)]


def one_body(m):
    return sum(m[i, j] * dag(c_ops[i]) @ c_ops[j]
               for i in range(2) for j in range(2))


rho_e = expm(-one_body(k_state))
rho_e = rho_e / np.trace(rho_e)
t1, t2 = 1.3, 0.5

# Greater polarization against density correlations in Fock space
U1, U2 = expm(-1j * one_body(h) * t1), expm(-1j * one_body(h) * t2)
n_ops = [dag(c) @ c for c in c_ops]
n1 = [dag(U1) @ n @ U1 for n in n_ops]
n2 = [dag(U2) @ n @ U2 for n in n_ops]
P_fock = np.array([[-1j * (np.trace(rho_e @ x @ y)
                           - np.trace(rho_e @ x) * np.trace(rho_e @ y))
                    for y in n2] for x in n1])
err_Pg = maxdiff(P_fock, -1j * G_g(t1, t2) * G_l(t2, t1).T)
assert err_Pg < 1e-11

# Retarded polarization against the response to a short potential kick
def kicked_density(site, strength):
    kick = np.eye(2, dtype=complex)
    kick[site, site] = np.exp(-1j * strength)
    prop = u_one(t1 - t2) @ kick @ u_one(t2)
    return np.diag(prop @ gamma @ dag(prop)).real


eps = 1e-4
P_kick = np.array([(kicked_density(j, eps) - kicked_density(j, -eps))
                   / (2 * eps) for j in range(2)]).T
P_r = -1j * (G_r(t1, t2) * G_l(t2, t1).T + G_l(t1, t2) * G_a(t2, t1).T)
err_Pr = maxdiff(P_kick, P_r)
assert err_Pr < 1e-7

# ---- Self-energy: electrons coupled to one boson, second order in g ----
boson_energy, ratio, n_bos = 1.7, 0.1, 12
coupling = np.array([1.0, -0.6])
b_op = np.diag(np.sqrt(np.arange(1, n_bos)), 1)
rho_b = np.diag(ratio ** np.arange(n_bos))
rho_b = rho_b / np.trace(rho_b)
rho_full = np.kron(rho_e, rho_b)
c_full = [np.kron(c, np.eye(n_bos)) for c in c_ops]


def full_green(g, t, s):
    H = (np.kron(one_body(h), np.eye(n_bos))
         + np.kron(np.eye(4), boson_energy * dag(b_op) @ b_op)
         + g * np.kron(one_body(np.diag(coupling)), b_op + dag(b_op)))
    Ut, Us = expm(-1j * H * t), expm(-1j * H * s)
    ct = [dag(Ut) @ c @ Ut for c in c_full]
    cs = [dag(dag(Us) @ c @ Us) for c in c_full]
    great = [[-1j * np.trace(rho_full @ x @ y) for y in cs] for x in ct]
    less = [[1j * np.trace(rho_full @ y @ x) for y in cs] for x in ct]
    return np.array([great, less])


g = 0.004
second = (full_green(g, t1, t2) + full_green(-g, t1, t2)
          - 2 * full_green(0, t1, t2)) / (2 * g**2)
n_thermal = ratio / (1 - ratio)
LL = np.outer(coupling, coupling)


def W_bos_g(t, s):
    ph = np.exp(-1j * boson_energy * (t - s))
    return -1j * LL * ((1 + n_thermal) * ph + n_thermal / ph)


def W_bos_l(t, s):
    return W_bos_g(s, t).T


def sigma_l(t, s):
    return 1j * G_l(t, s) * W_bos_l(t, s)


def sigma_r(t, s):  # t >= s, without the instantaneous part
    W_r = W_bos_g(t, s) - W_bos_l(t, s)
    return 1j * (G_r(t, s) * W_bos_l(t, s) + G_g(t, s) * W_r)


def hartree(t):
    def f(s):
        dens = np.diag(-1j * G_l(s, s)).real
        return (W_bos_g(t, s) - W_bos_l(t, s)) @ dens
    return np.diag(integrate(f, 0, t))


left = integrate(lambda x: G_r(t1, x) @ (
    hartree(x) @ G_l(x, t2)
    + integrate(lambda y: sigma_r(x, y) @ G_l(y, t2), 0, x)), 0, t1)
middle = integrate(lambda x: G_r(t1, x) @ integrate(
    lambda y: sigma_l(x, y) @ G_a(y, t2), 0, t2), 0, t1)
right = integrate(lambda y: (
    G_l(t1, y) @ hartree(y)
    + integrate(lambda x: G_l(t1, x) @ dag(sigma_r(y, x)), 0, y))
    @ G_a(y, t2), 0, t2)
second_r = integrate(lambda x: G_r(t1, x) @ (
    hartree(x) @ G_r(x, t2)
    + integrate(lambda y: sigma_r(x, y) @ G_r(y, t2), t2, x)), t2, t1)
err_Sl = maxdiff(second[1], left + middle + right)
err_Sr = maxdiff(second[0] - second[1], second_r)
assert err_Sl < 1e-4 and err_Sr < 1e-4  # finite g leaves an error of order g^2

# ---- Worked example: two sites with spin, interaction on from t = 0 ----
J, U = 1.0, 2.0
f = np.array([0.9, 0.2])            # bonding, antibonding, per spin
energy = np.array([-J, J])
phi = np.array([[1, 1], [1, -1]]) / np.sqrt(2)   # columns: orbitals
gap, F = energy[1] - energy[0], f[0] - f[1]
mode = np.sqrt(gap**2 + 2 * gap * F * U)
A, B = f[0] * (1 - f[1]), f[1] * (1 - f[0])
t, s = 1.5, 0.5


def P_minus_g(x, y):
    return -1j * (A * np.exp(-1j * gap * (x - y))
                  + B * np.exp(1j * gap * (x - y)))


def W_minus_g(x, y):
    cc = np.cos(mode * x) * np.cos(mode * y)
    ss = np.sin(mode * x) * np.sin(mode * y)
    return -1j * U**2 * ((A + B) * (cc + (gap / mode)**2 * ss)
                         - 1j * F * gap / mode * np.sin(mode * (x - y)))


def W_minus_r(tau):
    return -2 * U**2 * F * gap / mode * np.sin(mode * tau)


W_plus = -1j * U**2 * np.sum(f * (1 - f))


def contour_W(n):
    # Solve W = v + v P W directly on a discretized two-branch contour
    grid = np.linspace(0, T_TURN, n + 1)
    step = grid[1]
    w = np.full(n + 1, step)
    w[[0, -1]] = step / 2
    w = np.concatenate([w, -w])
    z = np.concatenate([grid, grid[::-1]])
    phase = np.exp(-1j * np.subtract.outer(z, z)[:, :, None] * energy)
    gg = np.einsum('ik,jk,abk->abij', phi, phi, -1j * (1 - f) * phase)
    gl = np.einsum('ik,jk,abk->abij', phi, phi, 1j * f * phase)
    pg = -2j * gg * gl.transpose(1, 0, 3, 2)
    pl = -2j * gl * gg.transpose(1, 0, 3, 2)
    pos = np.arange(len(z))
    later = (pos[:, None] >= pos[None, :])[:, :, None, None]
    P = np.where(later, pg, pl).transpose(0, 2, 1, 3)
    P = P.reshape(2 * len(z), 2 * len(z))
    it, js = int(round(t / step)), int(round(s / step))
    it_back, js_back = len(z) - 1 - it, len(z) - 1 - js
    cols = [2 * js, 2 * js + 1, 2 * js_back, 2 * js_back + 1]
    K = np.linalg.solve(np.eye(len(P)) - U * P * np.repeat(w, 2),
                        U * P[:, cols] * U)
    return np.array([K[2 * it_back:2 * it_back + 2, :2],
                     K[2 * it:2 * it + 2, 2:]])


W_site = (4 * contour_W(200) - contour_W(100)) / 3  # removes step^2 error
W_channel = np.array([phi.T @ m @ phi for m in W_site])
closed = np.array([np.diag([W_plus, W_minus_g(t, s)]),
                   np.diag([W_plus, W_minus_g(s, t)])])
err_W = maxdiff(W_channel, closed)
err_Wr = maxdiff(W_channel[0] - W_channel[1],
                 np.diag([0, W_minus_r(t - s)]))
assert err_W < 1e-5 and err_Wr < 1e-5


def keldysh_W(P, x, y):
    one = integrate(lambda p: W_minus_r(x - p) * P(p, y), 0, x)
    two = integrate(lambda q: P(x, q) * W_minus_r(y - q), 0, y)
    both = integrate(lambda p: W_minus_r(x - p) * integrate(
        lambda q: P(p, q) * W_minus_r(y - q), 0, y), 0, x)
    return U**2 * P(x, y) + U * (one + two) + both


err_keldysh = max(
    maxdiff(keldysh_W(P_minus_g, t, s), W_minus_g(t, s)),
    maxdiff(keldysh_W(lambda x, y: P_minus_g(y, x), t, s), W_minus_g(s, t)),
    maxdiff(keldysh_W(P_minus_g, t + 1, s + 1), W_minus_g(t + 1, s + 1)))
assert err_keldysh < 1e-9

orb_g = -1j * (1 - f) * np.exp(-1j * energy * (t - s))
orb_l = 1j * f * np.exp(-1j * energy * (t - s))
orb_r = orb_g - orb_l
S_g = 0.5j * (orb_g[0] * W_plus + orb_g[1] * W_minus_g(t, s))
S_l = 0.5j * (orb_l[0] * W_plus + orb_l[1] * W_minus_g(s, t))
S_r = 0.5j * (orb_r[0] * W_plus + orb_r[1] * W_minus_g(s, t)
              + orb_g[1] * W_minus_r(t - s))
S_wrong = 0.5j * orb_r[1] * W_minus_r(t - s)
site_sigma = [phi.T @ (1j * ((phi * orb) @ phi.T) * W) @ phi
              for orb, W in zip([orb_g, orb_l], W_site)]
err_S = max(abs(site_sigma[0][0, 0] - S_g), abs(site_sigma[1][0, 0] - S_l),
            abs(site_sigma[0][0, 0] - site_sigma[1][0, 0] - S_r))
assert err_S < 1e-5
assert abs(S_wrong - S_r) > 0.1
site_density_matrix = (phi * f) @ phi.T
exchange = (phi.T @ (-site_density_matrix * U * np.eye(2)) @ phi)[0, 0]


def show(label, value, unit):
    re, im = round(value.real, 5) + 0.0, round(value.imag, 5) + 0.0
    print(f"{label}: {re:.5f} {im:+.5f}i {unit}")


print("Largest deviations, direct calculation against derived formula")
print(f"convolution, greater and lesser: {err_conv:.0e}")
print(f"convolution, retarded: {err_ret:.0e}")
print(f"P greater, Fock space: {err_Pg:.0e}")
print(f"P retarded, kicked density: {err_Pr:.0e}")
print(f"second-order G lesser, electron-boson: {err_Sl:.0e}")
print(f"second-order G retarded, electron-boson: {err_Sr:.0e}")
print(f"W greater and lesser, contour Dyson equation: {err_W:.0e} J^2")
print(f"W = W^R P W^A, quadrature: {err_keldysh:.0e} J^2")
print(f"Sigma from contour W: {err_S:.0e} J^2")
print("Two-site example, hbar = 1, energies in J, times in 1/J")
print(f"U = {U:.1f} J, f_b = {f[0]:.1f}, f_a = {f[1]:.1f}, F = {F:.1f}")
print(f"t = {t:.1f} /J, t' = {s:.1f} /J")
print(f"A = f_b(1-f_a) = {A:.2f}, B = f_a(1-f_b) = {B:.2f}")
print(f"bare gap Delta = {gap:.4f} J, screened mode Omega = {mode:.4f} J")
for name, k in [("g_b", 0), ("g_a", 1)]:
    show(name + " greater", orb_g[k], "(dimensionless)")
    show(name + " lesser", orb_l[k], "(dimensionless)")
show("P_- greater", P_minus_g(t, s), "(dimensionless)")
show("P_- lesser", P_minus_g(s, t), "(dimensionless)")
show("P_- retarded", P_minus_g(t, s) - P_minus_g(s, t), "(dimensionless)")
show("W_+ greater = lesser", W_plus, "J^2")
show("W_- greater", W_minus_g(t, s), "J^2")
show("W_- lesser", W_minus_g(s, t), "J^2")
show("W_- retarded, regular part", complex(W_minus_r(t - s)), "J^2")
show("W_- greater at t+1/J, t'+1/J", W_minus_g(t + 1, s + 1), "J^2")
show("Sigma_b greater", S_g, "J^2")
show("Sigma_b lesser", S_l, "J^2")
show("Sigma_b retarded, regular part", S_r, "J^2")
show("wrong product i G^R W^R", S_wrong, "J^2")
print(f"instantaneous exchange Sigma_x,b = {exchange:.4f} J")
print("checks complete")
```

Running it gives:

```
Largest deviations, direct calculation against derived formula
convolution, greater and lesser: 6e-15
convolution, retarded: 3e-15
P greater, Fock space: 2e-16
P retarded, kicked density: 2e-10
second-order G lesser, electron-boson: 2e-06
second-order G retarded, electron-boson: 2e-06
W greater and lesser, contour Dyson equation: 2e-07 J^2
W = W^R P W^A, quadrature: 1e-14 J^2
Sigma from contour W: 7e-08 J^2
Two-site example, hbar = 1, energies in J, times in 1/J
U = 2.0 J, f_b = 0.9, f_a = 0.2, F = 0.7
t = 1.5 /J, t' = 0.5 /J
A = f_b(1-f_a) = 0.72, B = f_a(1-f_b) = 0.02
bare gap Delta = 2.0000 J, screened mode Omega = 3.0984 J
g_b greater: 0.08415 -0.05403i (dimensionless)
g_b lesser: -0.75732 +0.48627i (dimensionless)
g_a greater: -0.67318 -0.43224i (dimensionless)
g_a lesser: 0.16829 +0.10806i (dimensionless)
P_- greater: -0.63651 +0.30795i (dimensionless)
P_- lesser: 0.63651 +0.30795i (dimensionless)
P_- retarded: -1.27302 +0.00000i (dimensionless)
W_+ greater = lesser: 0.00000 -1.00000i J^2
W_- greater: -0.07807 +1.23460i J^2
W_- lesser: 0.07807 +1.23460i J^2
W_- retarded, regular part: -0.15613 +0.00000i J^2
W_- greater at t+1/J, t'+1/J: -0.07807 +1.24424i J^2
Sigma_b greater: 0.44075 +0.26608i J^2
Sigma_b lesser: -0.48677 +0.18300i J^2
Sigma_b retarded, regular part: 0.92752 +0.08308i J^2
wrong product i G^R W^R: -0.04218 +0.06569i J^2
instantaneous exchange Sigma_x,b = -1.1000 J
checks complete
```
